# The planar Wulff rule for island edges, derived in two ways, part 1

(Sections cited here and not found follow in the second part.)

## First derivation: displacing the edges of a polygon

Suppose that a flat, one-layer island has come to equilibrium as a hexagon whose edges alternate between two types, A and B. The A edges are 13.85 nm long and the B edges 7.914 nm. A plausible reading is that edge length varies inversely with energy cost, so that B costs $13.85/7.914=1.75$ times as much per length as A. For the model island treated below this is wrong: the true ratio is 1.2. The quantity that carries the information is the distance of each edge from a common interior point. The mistaken reading gives a wrong ratio of edge energies from this island's shape, and it would predict a wrong shape from the true edge energies.

**Energy and conventions.** An edge with outward unit normal $\mathbf n$ costs an energy $\beta(\mathbf n)>0$ per length. This is the line tension. The island energy is

$$E=\oint\beta(\mathbf n)\,ds .$$

The energy is local: corners cost nothing extra and distant edges do not interact. The area $A$ is fixed, which means a fixed total number of atoms in the layer; in a compound the numbers of the two species can still change with the shape. Facets are straight edges, which strictly belong to zero temperature; thermal rounding is treated in the second half.

This derivation considers convex polygons with a given list of normals $\mathbf n_1,\dots,\mathbf n_N$, ordered counterclockwise. The angle from $\mathbf n_i$ to $\mathbf n_{i+1}$ is $\alpha_i$, with $0<\alpha_i<\pi$, and indices are cyclic. Edge $i$ lies on the line $\mathbf r\cdot\mathbf n_i=h_i$, so $h_i$ is its distance from the origin. The unknowns are the distances $h_i$.

**Edge lengths.** Let $\mathbf t_i$ be $\mathbf n_i$ turned counterclockwise by a right angle. A point on line $i$ is $\mathbf r=h_i\mathbf n_i+u\,\mathbf t_i$, where $u$ is the position along the edge. The next normal is $\mathbf n_{i+1}=\cos\alpha_i\,\mathbf n_i+\sin\alpha_i\,\mathbf t_i$. The point lies on the next line when

$$h_i\cos\alpha_i+u\sin\alpha_i=h_{i+1},\qquad u_i^+=\frac{h_{i+1}-h_i\cos\alpha_i}{\sin\alpha_i}.$$

The previous normal is $\mathbf n_{i-1}=\cos\alpha_{i-1}\mathbf n_i-\sin\alpha_{i-1}\mathbf t_i$. The minus sign gives the other end of the edge:

$$u_i^-=-\frac{h_{i-1}-h_i\cos\alpha_{i-1}}{\sin\alpha_{i-1}} .$$

The edge length is the difference $L_i=u_i^+-u_i^-$, or

$$L_i=\frac{h_{i+1}-h_i\cos\alpha_i}{\sin\alpha_i}+\frac{h_{i-1}-h_i\cos\alpha_{i-1}}{\sin\alpha_{i-1}} .$$

This is linear in the distances, $L=Mh$. The coefficient of $h_{i+1}$ in $L_i$ is $1/\sin\alpha_i$. In $L_{i+1}$ the coefficient of $h_i$ is the same number, because both edges meet at the same corner. Hence $M$ is symmetric. Its diagonal elements are $-\cot\alpha_i-\cot\alpha_{i-1}$.

**Area and energy.** The divergence of $\mathbf r$ in the plane is 2, so $2A=\oint\mathbf r\cdot\mathbf n\,ds$. On edge $i$ the integrand is the constant $h_i$. Therefore

$$A=\tfrac12\sum_ih_iL_i=\tfrac12h^{T}Mh,\qquad
E=\sum_i\beta_iL_i=\beta^{T}Mh .$$

Since $M$ is symmetric, differentiation gives

$$\frac{\partial A}{\partial h_i}=(Mh)_i=L_i,\qquad \frac{\partial E}{\partial h_i}=(M\beta)_i .$$

The first result has a direct meaning: pushing an edge outward by $\delta$ adds a strip of area $L_i\delta$, to first order. The second says that the energy change comes from the edge itself and its two neighbours. The neighbours always change length; the edge itself does so unless $\alpha_i+\alpha_{i-1}=\pi$, as in a rectangle, where the diagonal element of $M$ vanishes.

**Stationarity.** Let every edge in the list have positive length. At a minimum of $E$ with $A$ fixed there is then a multiplier $p$ such that

$$M\beta=p\,Mh .$$

To find $p$, multiply from the left by $h^{T}$. The left side is $h^{T}M\beta=\beta^{T}Mh=E$, and the right side is $p\,h^{T}Mh=2pA$. Thus $p=E/(2A)>0$. Define $\lambda=1/p=2A/E$. The condition becomes

$$M(h-\lambda\beta)=0 .$$

It does not yet follow that $h=\lambda\beta$, because $M$ may annihilate a nonzero vector.

**The common point.** Let $Mv=0$, and draw the lines $\mathbf r\cdot\mathbf n_i=v_i$. The formulas for $u_i^\pm$ hold for lines at any signed distance. Zero length means $u_i^+=u_i^-$, so line $i$ meets line $i+1$ at the same point where it meets line $i-1$. Going from line to line, all of these points coincide. Call the point $\mathbf c$. It lies on every line, so $v_i=\mathbf c\cdot\mathbf n_i$. Conversely, lines through one point give zero lengths. Vectors of this form are therefore all the solutions, and

$$\boxed{\,h_i=\lambda\beta_i+\mathbf c\cdot\mathbf n_i\,} .$$

The second term is a translation. From the point $\mathbf c$, the distance of edge $i$ is $h_i-\mathbf c\cdot\mathbf n_i=\lambda\beta_i$. This is the Wulff rule: every edge present lies at a distance proportional to its line tension, with one factor $\lambda$ for the whole island.

A case without symmetry shows what the translation does. Take normals at 0, 50, 115, 170, 240 and 300 degrees with tensions 1.00, 1.10, 0.95, 1.20, 1.05 and 0.90 in arbitrary units. Direct numerical minimisation of $E/\sqrt A$, using lengths measured on the polygons, gave values of $h_i/(\lambda\beta_i)$ between 0.967 and 1.042 from the arbitrary origin. Subtracting $\mathbf c\cdot\mathbf n_i$ with a single fitted vector $\mathbf c$ brought all six to 1.000. Two fitted numbers cannot in general repair six independent distances, so this is a real test of the rule.

**What a shape can reveal.** The edge vectors of a closed polygon add to zero, $\sum_iL_i\mathbf t_i=0$. Turning every vector by a right angle gives $\sum_iL_i\mathbf n_i=0$. If each tension is changed to $\beta_i+\mathbf b\cdot\mathbf n_i$ with a fixed vector $\mathbf b$, the energy changes by

$$\mathbf b\cdot\sum_iL_i\mathbf n_i=0 .$$

No closed island feels the change. Its shape and energy therefore determine the tensions at best up to such a term. In a crystal layer with threefold rotational symmetry, symmetry-related edges must have equal tensions. A nonzero $\mathbf b$ would break that equality, so the ambiguity disappears and the ratio $\beta_B/\beta_A$ can be read from the distances.

**Scale and chemical potential.** Let $K$ be the polygon with distances $\beta_i$, and $|K|$ its area. The equilibrium island is $K$ enlarged by $\lambda$, so $A=\lambda^2|K|$. Using $E=2A/\lambda$,

$$\lambda=\sqrt{\frac{A}{|K|}},\qquad E=2\sqrt{A|K|},\qquad \frac{dE}{dA}=\sqrt{\frac{|K|}{A}}=\frac1\lambda .$$

An atom or formula unit that occupies area $s_0$ in the layer thus has a chemical potential raised by $s_0/\lambda$ above that of an infinitely large island. The excess falls as the island grows. If matter may enter and leave at fixed chemical potential, an island of the size that balances the supply is therefore unstable in size: a slightly larger one grows. Fixing the area removes this instability from the problem.

**A GaN island.** Consider an island one bilayer high on GaN(0001), grown on GaN so that there is no lattice misfit. Its close-packed edges alternate between types A and B, with normals 60 degrees apart. The model takes the lattice constant $a=0.319$ nm, $\beta_A=1.5$ eV/nm, $\beta_B=1.8$ eV/nm and $A=300\ \text{nm}^2$. The tensions are rough inputs.

With $\cos60^\circ=\tfrac12$ and $\sin60^\circ=\sqrt3/2$, and with both neighbours of an A edge being B edges,

$$L_A=2\,\frac{h_B-h_A/2}{\sqrt3/2}=\frac{2}{\sqrt3}(2h_B-h_A),\qquad
L_B=\frac{2}{\sqrt3}(2h_A-h_B).$$

The area of $K$ is half the sum of distance times length over three edges of each type:

$$|K|=\sqrt3\left[\beta_A(2\beta_B-\beta_A)+\beta_B(2\beta_A-\beta_B)\right]
=\sqrt3\left[4\beta_A\beta_B-\beta_A^2-\beta_B^2\right].$$

The bracket is $10.80-2.25-3.24=5.31$, so $|K|=9.197\ \text{eV}^2/\text{nm}^2$. Then

$$\lambda=\sqrt{300/9.197}=5.711\ \text{nm}^2/\text{eV},$$

$$h_A=5.711\times1.5=8.567\ \text{nm},\qquad h_B=5.711\times1.8=10.28\ \text{nm}.$$

The length formulas give $L_A=13.85$ nm and $L_B=7.914$ nm, the values of the opening example. The energy is $E=2A/\lambda=600/5.711=105.06$ eV. The direct sum $3(1.5\times13.85+1.8\times7.914)$ eV agrees. One GaN pair occupies $s_0=\sqrt3a^2/2$, and its chemical potential excess is $s_0/\lambda=15.43$ meV.

At the same area, a hexagon with equal distances costs 106.38 eV, and a triangle bounded by A edges costs 118.45 eV. The regular hexagon is only 1.3% above the minimum, but the difference of 1.32 eV is about 15 times the thermal energy of 86.17 meV at 1000 K. A small relative difference in total edge energy can therefore still select a shape.

**Facet length and kinks.** The edge length has an atomic meaning in this model. A kink in an A edge is one B segment of length $a$, inclined at 60 degrees. It advances $a/2$ along the A direction and so replaces that length of A edge. If corners carry no extra energy, the kink costs

$$\varepsilon_A=a\left(\beta_B-\tfrac12\beta_A\right),\qquad
\varepsilon_B=a\left(\beta_A-\tfrac12\beta_B\right).$$

Here $\varepsilon_A=0.319\times1.05=0.335$ eV and $\varepsilon_B=0.319\times0.60=0.191$ eV. Since $2\beta_B-\beta_A=2\varepsilon_A/a$,

$$L_A=\frac{2\lambda}{\sqrt3}(2\beta_B-\beta_A)=\frac{4\lambda\varepsilon_A}{\sqrt3\,a},$$

and the same relation holds for B. Lengths measure kink energies, whereas distances measure tensions. Their ratio $\varepsilon_A/\varepsilon_B=1.75$ is what the mistaken reading at the start had found. As $\beta_B$ approaches $2\beta_A$, the B kink energy and the B facet length both go to zero.

**Displacements of finite size.** Because $E$ is linear and $A$ quadratic in $h$, the energy change of a displacement $\delta h$ that keeps the same list of edges follows without truncation. The energy change is $\delta E=\beta^TM\delta h$. At the stationary shape $M\beta=Mh/\lambda$, so $\delta E=h^TM\delta h/\lambda$. Fixed area requires $h^TM\delta h+\tfrac12\delta h^TM\delta h=0$. Hence

$$\delta E=-\frac1{2\lambda}\,\delta h^TM\,\delta h .$$

For a minimum the right side must not be negative for any displacement that preserves area. Stationarity has not established this sign. Nor has it compared the polygon with shapes that have other normals, curved edges or re-entrant corners. These questions need an argument of a different kind.

## Second derivation: a bound on every possible island

The first half used the edge energy $E=\oint\beta\,ds$ at fixed area $A$. It found that a stationary polygon has distances $h_i=\lambda\beta_i$ from a common point, with $\lambda=2A/E$. For the GaN model the inputs were $a=0.319$ nm, $\beta_A=1.5$ eV/nm, $\beta_B=1.8$ eV/nm and $A=300\ \text{nm}^2$. The results were $\lambda=5.711\ \text{nm}^2/\text{eV}$, $h_A=8.567$ nm, $h_B=10.28$ nm, $L_A=13.85$ nm, $L_B=7.914$ nm and $E=105.06$ eV. The second derivation does not use these results. It starts from the tension of every orientation and bounds the energy of every island.

**The Wulff region.** Let $\beta(\mathbf n)$ be positive and continuous for all directions, and define

$$K=\{\mathbf r:\ \mathbf r\cdot\mathbf n\le\beta(\mathbf n)\ \text{for every }\mathbf n\}.$$

As an intersection of half planes, $K$ is convex. It is bounded and contains a disc around the origin, because $\beta$ has a finite maximum and a positive minimum. In the GaN model an edge between the A and B orientations consists of A and B segments. For unit length, $\mathbf n=\ell_A\mathbf n_A+\ell_B\mathbf n_B$ and $\beta=\ell_A\beta_A+\ell_B\beta_B$. The corner $\mathbf V$ of the hexagon obeys $\mathbf V\cdot\mathbf n_A=\beta_A$ and $\mathbf V\cdot\mathbf n_B=\beta_B$, so $\beta(\mathbf n)=\mathbf V\cdot\mathbf n$. The new half plane touches the corner and removes nothing. Thus $K$ is the hexagon of the first half.

**A map from the island to $K$.** Let $C$ be a connected island of area $|C|$ with a piecewise smooth boundary of finite length. It need not be convex. Let $w_C(x)$ be the total length cut from $C$ by the vertical line at $x$, and $w_K(X)$ the same for $K$. Choose $T_1(x)$ so that equal fractions of area lie to the left:

$$\frac1{|K|}\int_{-\infty}^{T_1(x)}w_K\,dX=\frac1{|C|}\int_{-\infty}^{x}w_C\,dx' .$$

Differentiation gives $w_K(T_1)\,T_1'=(|K|/|C|)\,w_C$. Next choose $T_2(x,y)$ on the vertical section of $K$ at $T_1(x)$, so that equal fractions of the two sections lie below. Inside $C$ this means $\partial_yT_2=w_K(T_1)/w_C$. The product is constant:

$$T_1'\,\partial_yT_2=\frac{|K|}{|C|}\equiv g^2,\qquad g>0 .$$

Both factors are positive. Since $(\sqrt p-\sqrt q)^2\ge0$ gives $p+q\ge2\sqrt{pq}$,

$$T_1'+\partial_yT_2\ge2g,\qquad
\int_C(T_1'+\partial_yT_2)\,dx\,dy\ge2g|C|=2\sqrt{|K||C|}.$$

Stationary polygons obey the Wulff rule, and for any connected island $C$ the map into $K$ gives an interior integral of at least $2\sqrt{|K||C|}$. It remains to show that the edge energy is no smaller than this integral, and that the resulting bound is reached by the Wulff shape alone.
